# Lorentzian noise of a two-state trap and its corner frequency: a program that tests the result

```python
# Result under test: a trap that captures at rate c when empty and emits at
# rate e when filled, each without memory, makes a current I0 - step*n(t)
# whose one-sided noise spectrum is
#   S(f) = 4 step^2 p (1-p) tau / (1 + (2 pi f tau)^2),
#   p = c/(c+e) (mean occupancy), tau = 1/(c+e) (correlation time),
# with corner frequency (c+e)/(2 pi).  n = 1 means filled.
# SI units are used inside; engineering units are printed.
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, null_space, eigh_tridiagonal
from scipy.optimize import brentq, curve_fit, minimize_scalar

q, kB, hbar, m_e = const.e, const.k, const.hbar, const.m_e
c, e = 200.0, 600.0                      # capture and emission rates, 1/s
p = c / (c + e)
tau = 1 / (c + e)
corner = (c + e) / (2 * np.pi)


def lorentzian(f):
    """Derived spectrum of the occupancy n(t), 1/Hz."""
    return 4 * p * (1 - p) * tau / (1 + (2 * np.pi * f * tau)**2)


# --- Master equation: occupancy, covariance, spectrum by quadrature ---
generator = np.array([[-c, e], [c, -e]])  # acts on (P_empty, P_filled)
stationary = null_space(generator)[:, 0]
stationary = stationary / stationary.sum()
p_num = stationary[1]
assert abs(p_num - p) < 1e-12


@lru_cache(maxsize=None)
def covariance(t):
    stay_filled = expm(generator * t)[1, 1]
    return p_num * stay_filled - p_num**2


for t in (0.0, 0.3 * tau, tau, 4 * tau):
    assert abs(covariance(t) - p * (1 - p) * np.exp(-t / tau)) < 1e-12


def spectrum_quad(f):
    value = quad(covariance, 0, 40 * tau, weight='cos',
                 wvar=2 * np.pi * f, epsabs=1e-12, epsrel=1e-9, limit=300)[0]
    return 4 * value


for f in (0.0, 30.0, 130.0, 900.0):
    assert abs(spectrum_quad(f) / lorentzian(f) - 1) < 1e-5
plateau_num = spectrum_quad(0.0)
half_power = brentq(lambda f: spectrum_quad(f) - plateau_num / 2, 5, 2000)
peak = minimize_scalar(lambda f: -f * spectrum_quad(f), bounds=(10, 1000),
                       method='bounded', options={'xatol': 1e-3}).x
assert abs(half_power / corner - 1) < 1e-5
assert abs(peak / corner - 1) < 2e-3     # a flat maximum limits the accuracy
total_power = quad(lorentzian, 0, np.inf)[0]
power_below = quad(lorentzian, 0, corner)[0]
assert abs(total_power / (p_num * (1 - p_num)) - 1) < 1e-6
assert abs(power_below / total_power - 0.5) < 1e-6

# --- Simulated records, Fourier transformed exactly between switches ---
rng = np.random.default_rng(12)
record_time = 400 * tau
records, dwells = 2000, 280
harmonics = np.unique(np.geomspace(8, 500, 24).astype(int))
freqs = harmonics / record_time


def simulate(shape):
    """Mean periodogram and switching rate; shape 1 is memoryless."""
    first = rng.random(records) < p_num
    filled = first[:, None] ^ (np.arange(dwells) % 2 == 1)[None, :]
    mean_dwell = np.where(filled, 1 / e, 1 / c)
    ends = np.cumsum(rng.gamma(shape, mean_dwell / shape), axis=1)
    assert ends[:, -1].min() > record_time
    switches = (ends < record_time).sum(axis=1).mean() / record_time
    edges = np.hstack([np.zeros((records, 1)), np.minimum(ends, record_time)])
    power = []
    for f in freqs:
        w = 2 * np.pi * f
        wave = np.exp(-1j * w * edges)
        pieces = (wave[:, :-1] - wave[:, 1:]) / (1j * w)
        amplitude = (pieces * filled).sum(axis=1)
        power.append(2 / record_time * np.mean(np.abs(amplitude)**2))
    return np.array(power), switches


simulated, switch_rate = simulate(1.0)
ratio = simulated / lorentzian(freqs)
# Periodogram values scatter by 100 percent, so means scatter by 1/sqrt(records)
assert np.max(np.abs(ratio - 1)) < 5 / np.sqrt(records)
assert abs(ratio.mean() - 1) < 0.025


def log_lorentz(f, log_height, log_corner):
    return log_height - np.log1p((f / np.exp(log_corner))**2)


fit = curve_fit(log_lorentz, freqs, np.log(simulated),
                p0=[np.log(simulated[0]), np.log(freqs[5])])[0]
fit_corner = np.exp(fit[1])
assert abs(fit_corner / corner - 1) < 0.06
rate_formula = 2 * c * e / (c + e)
assert abs(switch_rate / rate_formula - 1) < 0.015
f_tail = 30 * corner
tail = 2 * switch_rate / (2 * np.pi * f_tail)**2
assert abs(spectrum_quad(f_tail) / tail - 1) < 0.02
gamma_power, gamma_rate = simulate(4.0)
gamma_ratio = gamma_power[0] / lorentzian(freqs[0])
assert abs(gamma_rate / rate_formula - 1) < 0.02
assert gamma_ratio < 0.5                 # same mean dwells, other spectrum

# --- Transistor with a thin AlN gate insulator: rough or round inputs ---
T = 300.0
kT = kB * T
width = length = 40e-9
thick, depth = 5e-9, 1e-9
eps_r, overdrive, drain = 8.5, 0.5, 0.02
mobility = 200e-4
barrier, mass_ins, breakdown = 2.0, 0.3, 5e8   # eV, m_e, V/m
mass_ch, valleys = 0.2, 2
attempt = 1e13                                  # 1/s
trap_density = 1e16                             # 1/(m^2 eV)
scatter = 1e-15                                 # V s
area = width * length
cap = eps_r * const.epsilon_0 / thick
sheet = cap * overdrive / q
electrons = sheet * area
current = mobility * cap * width / length * overdrive * drain

# Share of the trapped charge imaged in the channel, from Poisson's equation
cells = 50
node = round(cells * depth / thick)
lap = (2 * np.eye(cells - 1) - np.eye(cells - 1, k=1)
       - np.eye(cells - 1, k=-1))
source = np.zeros(cells - 1)
source[node - 1] = 1.0 / cells
share_num = np.linalg.solve(lap, source)[0] * cells
share = 1 - depth / thick
assert abs(share_num - share) < 1e-10
step = current * share / electrons
shift = share * q / (cap * area)


def drain_current(v_over):
    return mobility * cap * width / length * v_over * drain


step_direct = drain_current(overdrive) - drain_current(overdrive - shift)
assert abs(step_direct / step - 1) < 1e-9
plateau = step**2 * lorentzian(0.0)

# Trap level from detailed balance, checked against the Fermi function
level = kT * np.log(e / c)
assert abs(p_num - 1 / (1 + np.exp(level / kT))) < 1e-12

# Tunnelling decay, checked on a bound state leaking into a barrier


def decay(height_eV):
    return np.sqrt(2 * mass_ins * m_e * height_eV * q) / hbar


dx = 0.01e-9
x = np.arange(-6e-9, 6e-9 + dx / 2, dx)
wall = 2.2
hop = hbar**2 / (2 * mass_ins * m_e * dx**2) / q
diag = 2 * hop + np.where(np.abs(x) < 1e-9, 0.0, wall)
energy, psi = eigh_tridiagonal(diag, -hop * np.ones(len(x) - 1),
                               select='i', select_range=(0, 0))
i1, i2 = np.argmin(abs(x - 1.5e-9)), np.argmin(abs(x - 2.0e-9))
slope = np.log(psi[i1, 0]**2 / psi[i2, 0]**2) / (x[i2] - x[i1])
assert abs(slope / (2 * decay(wall - energy[0])) - 1) < 0.01

# Thermal barriers implied by the rates, and the effect of heating
reach = attempt * np.exp(-2 * decay(barrier) * depth)
barrier_c = kT * np.log(reach / c)
barrier_e = kT * np.log(reach / e)


def corner_at(temp):
    rates = [reach * np.exp(-b / (kB * temp)) for b in (barrier_c, barrier_e)]
    return sum(rates) / (2 * np.pi)


assert abs(corner_at(T) / corner - 1) < 1e-10

# Exchange with the gate and leakage, with the lowest barrier throughout.
# The exchange ratio assumes equal thermal factors for gate and channel; a
# lower thermal barrier toward the gate would raise it.
low = decay(barrier - overdrive)
gate_ratio = np.exp(-2 * low * (thick - depth) + 2 * decay(barrier) * depth)
leak = q * electrons * attempt * np.exp(-2 * low * thick)

# Degeneracy: finite density response of one two-dimensional subband
dos = valleys * mass_ch * m_e / (np.pi * hbar**2)
fermi = kT * np.log(np.expm1(sheet / (dos * kT)))


def density(mu):
    return dos * kT * np.log1p(np.exp(mu / kT))


h = 1e-4 * kT
response = (density(fermi + h) - density(fermi - h)) / (2 * h)
assert abs(response / (dos * (1 - np.exp(-sheet / (dos * kT)))) - 1) < 1e-6
cap_ratio = cap / (q**2 * response)

# Thermal noise, extra scattering and other traps
thermal = 4 * kT * current / drain
crossing = brentq(lambda f: step**2 * lorentzian(f) / thermal - 1,
                  corner, 1e5 * corner)
assert abs(crossing / (corner * np.sqrt(plateau / thermal - 1)) - 1) < 1e-6
step_factor = 1 + scatter * mobility * 1e4 / (share / (sheet * 1e-4))
others = trap_density * area * 4 * kT / q


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Capture rate c", c, "1/s")
show("Emission rate e", e, "1/s")
show("Mean empty dwell", 1e3 / c, "ms")
show("Mean filled dwell", 1e3 / e, "ms")
show("Mean occupancy p", p)
show("Occupancy variance p(1-p)", p * (1 - p))
show("Correlation time tau", tau * 1e3, "ms")
show("Corner frequency", corner, "Hz")
show("Half-power frequency by quadrature", half_power, "Hz")
show("Frequency of maximum f*S by quadrature", peak, "Hz")
show("Corner fitted to simulated records", fit_corner, "Hz")
show("Mean ratio simulated/derived spectrum", ratio.mean())
show("Fraction of noise power below corner", power_below / total_power)
show("Switching rate, formula", rate_formula, "1/s")
show("Switching rate, simulated", switch_rate, "1/s")
show("Lowest simulated frequency", freqs[0], "Hz")
show("Gamma dwells (shape 4), ratio there", gamma_ratio, digits=3)
show("Temperature", T, "K")
show("Channel width and length, each", width * 1e9, "nm")
show("AlN thickness", thick * 1e9, "nm")
show("Trap depth from channel", depth * 1e9, "nm")
show("AlN relative permittivity (rough)", eps_r)
show("Gate overdrive", overdrive, "V")
show("Drain bias", drain, "V")
show("Mobility", mobility * 1e4, "cm2/Vs")
show("Gate capacitance", cap * 100, "uF/cm2")
show("Channel sheet density", sheet * 1e-4, "1/cm2", 3)
show("Electrons in channel", electrons, digits=3)
show("Channel current", current * 1e6, "uA", 3)
show("Image-charge share in channel", share)
show("Threshold shift", shift * 1e3, "mV", 3)
show("Relative current step", 100 * step / current, "%", 3)
show("Current step", step * 1e9, "nA", 3)
show("Noise plateau S(0)", plateau * 1e18, "nA^2/Hz", 3)
show("Noise at corner", step**2 * lorentzian(corner) * 1e18, "nA^2/Hz", 3)
show("Noise at 10 corners", step**2 * lorentzian(10 * corner) * 1e18,
     "nA^2/Hz", 3)
show("Trap level minus local Fermi level", level / q * 1e3, "meV", 3)
show("AlN barrier (rough)", barrier, "eV")
show("AlN tunnelling mass (rough)", mass_ins, "electron masses")
show("Attempt frequency (rough)", attempt, "1/s")
show("Implied capture barrier", barrier_c / q, "eV", 3)
show("Implied emission barrier", barrier_e / q, "eV", 3)
show("Corner at 310 K", corner_at(310.0), "Hz", 3)
show("Corner at 358 K", corner_at(358.0), "Hz", 3)
show("Scattering coefficient (rough)", scatter, "V s")
show("Step factor with added scattering", step_factor, digits=3)
show("Noise factor with added scattering", step_factor**2, digits=3)
show("Trap density (rough)", trap_density * 1e-4, "1/(cm2 eV)")
show("Mean number of active traps within 4kT", others, digits=2)
show("Chance of no other active trap", np.exp(-others), digits=2)
show("Thermal noise", thermal * 1e18, "nA^2/Hz", 3)
show("Trap noise equals thermal noise at", crossing / 1e3, "kHz", 3)
print(f"Channel mass {mass_ch} electron masses, valleys {valleys}")
show("Gate/channel-response capacitance ratio", 100 * cap_ratio, "%", 2)
show("Gate/channel exchange ratio, equal thermal factors", gate_ratio, digits=1)
show("Gate leakage, upper estimate", leak, "A", 1)
print(f"Insulator field {overdrive / thick * 1e-8:.2g} MV/cm, "
      f"rough breakdown {breakdown * 1e-8:.2g} MV/cm")
show("Drain bias over kT/q", drain * q / kT, digits=2)
print("done: every assertion held")
```

Output:

```
Capture rate c: 200 1/s
Emission rate e: 600 1/s
Mean empty dwell: 5 ms
Mean filled dwell: 1.667 ms
Mean occupancy p: 0.25
Occupancy variance p(1-p): 0.1875
Correlation time tau: 1.25 ms
Corner frequency: 127.3 Hz
Half-power frequency by quadrature: 127.3 Hz
Frequency of maximum f*S by quadrature: 127.3 Hz
Corner fitted to simulated records: 128.6 Hz
Mean ratio simulated/derived spectrum: 0.9983
Fraction of noise power below corner: 0.5
Switching rate, formula: 300 1/s
Switching rate, simulated: 299.6 1/s
Lowest simulated frequency: 16 Hz
Gamma dwells (shape 4), ratio there: 0.267
Temperature: 300 K
Channel width and length, each: 40 nm
AlN thickness: 5 nm
Trap depth from channel: 1 nm
AlN relative permittivity (rough): 8.5
Gate overdrive: 0.5 V
Drain bias: 0.02 V
Mobility: 200 cm2/Vs
Gate capacitance: 1.505 uF/cm2
Channel sheet density: 4.7e+12 1/cm2
Electrons in channel: 75.2
Channel current: 3.01 uA
Image-charge share in channel: 0.8
Threshold shift: 5.32 mV
Relative current step: 1.06 %
Current step: 32 nA
Noise plateau S(0): 0.963 nA^2/Hz
Noise at corner: 0.481 nA^2/Hz
Noise at 10 corners: 0.00953 nA^2/Hz
Trap level minus local Fermi level: 28.4 meV
AlN barrier (rough): 2 eV
AlN tunnelling mass (rough): 0.3 electron masses
Attempt frequency (rough): 1e+13 1/s
Implied capture barrier: 0.432 eV
Implied emission barrier: 0.403 eV
Corner at 310 K: 212 Hz
Corner at 358 K: 1.67e+03 Hz
Scattering coefficient (rough): 1e-15 V s
Step factor with added scattering: 2.17
Noise factor with added scattering: 4.73
Trap density (rough): 1e+12 1/(cm2 eV)
Mean number of active traps within 4kT: 1.7
Chance of no other active trap: 0.19
Thermal noise: 2.49e-06 nA^2/Hz
Trap noise equals thermal noise at: 79.1 kHz
Channel mass 0.2 electron masses, valleys 2
Gate/channel-response capacitance ratio: 8.5 %
Gate/channel exchange ratio, equal thermal factors: 3e-09
Gate leakage, upper estimate: 1e-19 A
Insulator field 1 MV/cm, rough breakdown 5 MV/cm
Drain bias over kT/q: 0.77
done: every assertion held
```
